\section*{Noise spectroscopy of a majority-carrier trap: solution key}

\subsection*{Problem}

A uniform n-type bar of volume $V$ holds shallow donors at concentration $N_D$ and electron traps at concentration $N_t<N_D$. Each trap has one level $E_t$ below the conduction-band edge $E_c$. Free electrons are captured and re-emitted at random, so the current at fixed voltage fluctuates. Find

\begin{enumerate}
\item the mean occupancy $f$ of the traps and the emission rate;
\item the relaxation time $\tau$ of the electron number;
\item the variance of the electron number;
\item the spectral density of the current;
\item the trap depth and capture cross section from $\tau(T)$;
\item the largest value of $S_I(0)/(4\tau I^2)$ as temperature varies;
\item the numbers for a model of the vacancy--oxygen centre in n-type silicon.
\end{enumerate}

\subsection*{Premises and conventions}

\begin{enumerate}
\item All shallow donors are ionised. A trap is neutral when empty and carries one electron when filled. Holes and other levels take no part.
\item The bar stays neutral during the fluctuations. With $N$ free and $M$ trapped electrons this means
\begin{equation}
N+M=N_DV .
\label{neutral}
\end{equation}
\item The electrons are nondegenerate and occupy a parabolic band with density-of-states mass $m^*$. The bias is small enough to leave the temperature and the equilibrium rates unchanged.
\item Captures occur at the rate $c_nN(N_tV-M)/V$ and emissions at the rate $e_nM$. Each event changes $N$ by one, and its probability depends on the present value of $N$ alone.
\item The volume is large enough for the rates to be linearised about the mean.
\item The voltage and the mobility $\mu$ are constant.
\end{enumerate}

The means are $N_0=n_0V$ and $M_0=N_tVf$. The trap depth is $\Delta=E_c-E_t$, taken as independent of temperature, and $k$ is Boltzmann's constant. Spectral densities are one-sided and refer to unit interval of the frequency $\nu=\omega/2\pi$. The symbol $S_I$ denotes the part of the current noise that comes from fluctuations of $N$.

\subsection*{Part 1. Occupancy and emission}

Let the empty trap have $g_0$ states and the filled trap $g_1$ states, and put $\gamma=g_0/g_1$. In equilibrium at Fermi level $E_F$ the Gibbs weights of the empty and filled trap are $g_0$ and $g_1e^{-(E_t-E_F)/kT}$. Hence
\begin{equation}
\frac{1-f}{f}=\gamma\,e^{(E_t-E_F)/kT}.
\label{gibbs}
\end{equation}
The nondegenerate band holds
\begin{equation}
n_0=N_c\,e^{-(E_c-E_F)/kT},\qquad
N_c=2\left(\frac{m^*kT}{2\pi\hbar^2}\right)^{3/2}.
\label{band}
\end{equation}
Multiplying the two relations removes $E_F$ and defines the concentration $n_1$:
\begin{equation}
n_1\equiv n_0\,\frac{1-f}{f}=\gamma N_c\,e^{-\Delta/kT}.
\label{n1}
\end{equation}
Detailed balance equates the mean capture and emission rates,
\begin{equation}
c_nn_0N_tV(1-f)=e_nN_tVf ,
\end{equation}
so that $e_n=c_nn_1$. Equation \eqref{n1} also gives
\begin{equation}
f=\frac{n_0}{n_0+n_1},\qquad
n_0+n_1=\frac{n_0}{f}=\frac{n_1}{1-f}.
\label{ids}
\end{equation}

\subsection*{Part 2. Relaxation time}

Neutrality \eqref{neutral} removes $M$. The number $N$ then rises by one at the rate $G(N)$ and falls by one at the rate $R(N)$, with
\begin{equation}
G(N)=c_nn_1\,(N_DV-N),
\label{G}
\end{equation}
\begin{equation}
R(N)=\frac{c_n}{V}\,N\,(N_tV-N_DV+N).
\label{R}
\end{equation}
The probability $P(N,t)$ obeys the master equation
\begin{equation}
\frac{dP(N)}{dt}=G(N-1)P(N-1)+R(N+1)P(N+1)-[G(N)+R(N)]P(N).
\label{master}
\end{equation}
The allowed values run from $(N_D-N_t)V$, where $R=0$, to $N_DV$, where $G=0$. Multiply \eqref{master} by a function $h(N)$, sum over these values and shift the summation index in the first two terms. The vanishing end rates leave no boundary terms, and
\begin{equation}
\frac{d\langle h\rangle}{dt}=\big\langle[h(N+1)-h(N)]\,G(N)+[h(N-1)-h(N)]\,R(N)\big\rangle .
\label{moment}
\end{equation}
For $h=N$ this becomes
\begin{equation}
\frac{d\langle N\rangle}{dt}=\langle G(N)-R(N)\rangle .
\label{mean}
\end{equation}
Write $N=N_0+\delta N$, where $G(N_0)=R(N_0)$ by detailed balance. To first order in $\delta N$,
\begin{equation}
G-R=-\frac{\delta N}{\tau},\qquad
\frac1\tau=R'(N_0)-G'(N_0).
\label{lin}
\end{equation}
The derivatives follow from \eqref{G} and \eqref{R}:
\begin{equation}
G'(N_0)=-c_nn_1,\qquad
R'(N_0)=\frac{c_n}{V}\big[N_0+(N_tV-N_DV+N_0)\big].
\end{equation}
By \eqref{neutral} the round bracket is $N_tV-M_0=N_tV(1-f)$, the mean number of empty traps. Therefore
\begin{equation}
\boxed{\;\frac1\tau=c_n\big[n_0+n_1+N_t(1-f)\big]\;}
\label{tau}
\end{equation}
The three terms have separate origins. An additional free electron raises the capture rate through the number of empty traps, which gives $N_t(1-f)$. By neutrality it also means one more empty trap, which gives $n_0$, and one filled trap fewer to emit, which gives $n_1$.

\subsection*{Part 3. Variance}

Put $h=N^2$ in \eqref{moment}. The two differences are $2N+1$ and $-2N+1$, so
\begin{equation}
\frac{d\langle N^2\rangle}{dt}=2\langle N(G-R)\rangle+\langle G+R\rangle .
\end{equation}
In the stationary state the left side vanishes, and \eqref{mean} gives $\langle G-R\rangle=0$. Subtracting $2N_0\langle G-R\rangle$ therefore changes nothing:
\begin{equation}
0=2\langle\delta N\,(G-R)\rangle+\langle G+R\rangle .
\end{equation}
With the linearised rates, $\langle\delta N\rangle=0$ and $\langle G+R\rangle=2G(N_0)$. Inserting \eqref{lin} gives
\begin{equation}
\langle\delta N^2\rangle=G(N_0)\,\tau .
\label{grtheorem}
\end{equation}
The mean emission rate is $G(N_0)=c_nn_1N_tVf$, which by \eqref{n1} equals $c_nn_0N_tV(1-f)$. Equations \eqref{tau} and \eqref{ids} then yield
\begin{equation}
\frac{1}{\langle\delta N^2\rangle}
=\frac{n_0/f+N_t(1-f)}{n_0N_tV(1-f)} ,
\end{equation}
and division term by term gives
\begin{equation}
\boxed{\;\frac{1}{\langle\delta N^2\rangle}=\frac{1}{N_0}+\frac{1}{N_tVf(1-f)}\;}
\label{var}
\end{equation}
The capture coefficient has cancelled: kinetics sets $\tau$, while the variance depends on equilibrium quantities. The two terms add like inverse variances. The first belongs to a Poisson number of free electrons, the second to $N_tV$ independent traps, and neutrality forces both populations to share one fluctuation.

\subsection*{Part 4. Current spectrum}

Suppose $\delta N(0)$ is known. By \eqref{mean} and \eqref{lin} its later conditional mean is $\delta N(0)e^{-t/\tau}$ for $t>0$. Multiplying by $\delta N(0)$, averaging over the stationary state and using the evenness of a stationary correlation function gives
\begin{equation}
\langle\delta N(0)\,\delta N(t)\rangle=\langle\delta N^2\rangle\,e^{-|t|/\tau}.
\end{equation}
The Wiener--Khinchin theorem in the one-sided convention turns this into
\begin{equation}
S_N(\nu)=4\int_0^\infty\langle\delta N^2\rangle e^{-t/\tau}\cos\omega t\,dt
=\frac{4\langle\delta N^2\rangle\,\tau}{1+\omega^2\tau^2}.
\label{SN}
\end{equation}
The factor 4 matches the convention, because
\begin{equation}
\int_0^\infty S_N\,d\nu=\langle\delta N^2\rangle\,\frac{2}{\pi}\int_0^\infty\frac{d(\omega\tau)}{1+\omega^2\tau^2}=\langle\delta N^2\rangle .
\end{equation}
A bar of length $L$ under voltage $U$ carries the current $I=q\mu NU/L^2$. At constant $U$ and $\mu$ this means $\delta I/I=\delta N/N_0$, hence
\begin{equation}
\frac{S_I(\nu)}{I^2}=\frac{4\tau}{1+\omega^2\tau^2}\,\frac{\langle\delta N^2\rangle}{N_0^2}.
\label{SI}
\end{equation}
The spectrum falls to half its plateau at $\omega\tau=1$, which fixes $\tau$. The plateau then fixes
\begin{equation}
Q\equiv\frac{S_I(0)}{4\tau I^2}=\frac{\langle\delta N^2\rangle}{N_0^2}.
\label{Q}
\end{equation}

\subsection*{Part 5. Depth and cross section}

Define the cross section $\sigma$ by $c_n=\sigma v$, where $v=(8kT/\pi m^*)^{1/2}$ is the mean thermal speed for the same mass $m^*$. Take $\sigma$ as independent of temperature. The product of speed and band density is
\begin{equation}
vN_c=\left(\frac{8kT}{\pi m^*}\right)^{1/2}2\left(\frac{m^*kT}{2\pi\hbar^2}\right)^{3/2}=BT^2,\qquad
B=\frac{2m^*k^2}{\pi^2\hbar^3}.
\label{B}
\end{equation}
If $n_1\gg n_0+N_t(1-f)$, equation \eqref{tau} reduces to $\tau=1/(c_nn_1)$, and \eqref{n1} gives
\begin{equation}
\boxed{\;\ln(\tau T^2)=\frac{\Delta}{kT}-\ln(\gamma\sigma B)\;}
\label{arr}
\end{equation}
The logarithms are taken of numerical values in one consistent set of units. Plotted against $1/kT$, the line has slope $E_c-E_t$. Its intercept $b$ gives $\gamma\sigma=e^{-b}/B$, and so $\sigma$ once $\gamma$ is specified.

The error made when $n_1$ is not fully dominant follows for $N_t\ll n_0$. Then $n_0$ may be held at $N_D$, and $1/\tau=c_n(n_0+n_1)$. Put $x=1/kT$, so that $T^2\propto x^{-2}$, $c_n\propto x^{-1/2}$ and $n_1\propto x^{-3/2}e^{-\Delta x}$. Since $n_1/(n_0+n_1)=1-f$,
\begin{equation}
\frac{d\ln(\tau T^2)}{dx}=-\frac2x+\frac1{2x}+(1-f)\left(\Delta+\frac{3}{2x}\right)
=(1-f)\Delta-\frac32f\,kT .
\label{slope}
\end{equation}
The local slope lies below $\Delta$ for every $f>0$ and tends to $\Delta$ as $f\to0$. Equation \eqref{ids} supplies the remedy. With $N_t\ll n_0$,
\begin{equation}
\frac{\tau}{1-f}=\frac{1}{c_nn_1},
\label{corr}
\end{equation}
so $\ln[\tau T^2/(1-f)]$ follows the line \eqref{arr} at any occupancy.

\subsection*{Part 6. Peak of the normalised plateau}

Let $r=N_t/N_D$. Neutrality gives $n_0=N_D(1-rf)$. Insert \eqref{var} into \eqref{Q}:
\begin{equation}
Q=\frac{N_tf(1-f)}{V\,n_0\,[\,n_0+N_tf(1-f)\,]} .
\end{equation}
The square bracket is $N_D(1-rf+rf-rf^2)=N_D(1-rf^2)$. Thus
\begin{equation}
Q=\frac{N_t}{N_D^2V}\,\frac{f(1-f)}{(1-rf)(1-rf^2)} .
\label{Qf}
\end{equation}
Temperature enters through $f$. By \eqref{n1}, $n_1=N_D(1-rf)(1-f)/f$ falls as $f$ rises, whereas $\gamma N_ce^{-\Delta/kT}$ rises with $T$. Each temperature therefore has one occupancy, and $f$ decreases steadily as the bar warms. A maximum over $T$ is a maximum over $f$.

Setting the logarithmic derivative of \eqref{Qf} to zero gives
\begin{equation}
\frac1f-\frac1{1-f}+\frac{r}{1-rf}+\frac{2rf}{1-rf^2}=0 .
\end{equation}
Put $f=\tfrac12+\eta$ and keep first order in $r$. The first two terms give $-8\eta$, the last two give $2r$, so
\begin{equation}
f_{\rm peak}=\frac12+\frac r4+O(r^2),\qquad
Q_{\rm peak}=\frac{N_t}{4N_D^2V}\left[1+\frac{3r}{4}+O(r^2)\right].
\label{peak1}
\end{equation}
In the second result the shift $\eta$ drops out at first order because $f(1-f)$ is stationary at $\tfrac12$. For $N_t\ll n_0$ the difference between $N_D$ and $n_0$ also disappears at leading order:
\begin{equation}
\boxed{\;\left[\frac{S_I(0)}{4\tau I^2}\right]_{\max}=\frac{N_t}{4n_0^2V}\quad\text{at}\quad f=\frac12,\; n_1=n_0\;}
\label{peak}
\end{equation}
The peak height yields $N_t$ when $n_0$ and $V$ are known. At the peak $1/\tau=2c_nn_1$ to leading order, so the uncorrected line \eqref{arr} does not hold there. The range $n_1\gg n_0$ lies on the hot side of the peak, where $f$ is small.

\subsection*{Part 7. Numerical illustration}

The vacancy--oxygen centre is represented by a trap of the kind defined above, with $\Delta=$ 0.17 eV. The model sample is a cube of n-type silicon with assumed side 100 $\mu$m, assumed donor concentration 10 $\mu$m$^{-3}$ and assumed trap concentration 0.1 $\mu$m$^{-3}$. Further assumed parameters are $\sigma=$ 1 nm$^2$, $m^*/m_e=$ 1.1, $\gamma=$ 0.5 and $\mu=$ 5000 cm$^2$/(V\,s).

\textbf{Peak.} At $f=1/2$ neutrality gives $n_0=N_D-N_t/2=$ 9.95 $\mu$m$^{-3}$. The condition $n_1=n_0$ reads
\begin{equation}
kT=\frac{\Delta}{\ln[\gamma N_c(T)/n_0]} ,
\end{equation}
and its numerical solution is $T=$ 150 K. Equation \eqref{tau} gives $\tau=$ 691 ns at this temperature. From \eqref{var} the root-mean-square fluctuation is 158 electrons. With ppm denoting parts per million, \eqref{Q} gives $S_I(0)/(4\tau I^2)=$ (15.9 ppm)$^2$, and the leading-order result \eqref{peak} gives (15.9 ppm)$^2$.

\textbf{Arrhenius evaluation.} For the hot side take 200 K and 220 K. Combining $n_0+N_tf=N_D$ with $f=n_0/(n_0+n_1)$ gives
\begin{equation}
n_0^2+(n_1+N_t-N_D)\,n_0-N_Dn_1=0 ,
\end{equation}
whose positive root is used in \eqref{tau}.

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $n_1$ ($\mu$m$^{-3}$) & $f$ & $\tau$ (ns)\\ \hline
200 & 410 & 0.0238 & 28.4\\
220 & 1160 & 0.00855 & 9.73
\end{tabular}
\end{center}

The straight line through the two values of $\ln(\tau T^2)$ has slope 0.167 eV, and its intercept gives $\sigma=$ 0.863 nm$^2$. Both lie below the values put into the model, as \eqref{slope} requires for the slope. After division of each $\tau$ by $1-f$, the same construction gives 0.170 eV and 0.999 nm$^2$.

\textbf{Neutrality.} For drift alone, Gauss's law and charge conservation make a space charge decay with the time $\varepsilon_r\varepsilon_0/(q\mu n_0)$. The compiled static dielectric constant of silicon at 300 K is $\varepsilon_r=$ 11.7 (Ioffe Institute), and the model keeps this value at the temperatures used here. With $n_0$ at the peak, the decay time is 0.130 ns. This is less than one fiftieth of the shortest $\tau$ found above, in accord with the premise of neutrality.